\section*{Potential and density fluctuations from a remote donor layer}

\subsection*{Statement}

A two-dimensional electron gas of mean density $n$ lies in the plane $z=0$. Ionised donors of charge $+e$ and mean sheet density $N$ lie at random in the plane $z=s$. Let $\kappa$ be the dielectric constant, $D$ the density of states per unit area and energy, and
\begin{equation}
A=\frac{e^2}{2\varepsilon_0\kappa},\qquad q_{TF}=AD .
\label{eq:def}
\end{equation}
For linear screening and $q_{TF}s\gg1$, the variances of the electron density and of the electron potential energy $V$ are
\begin{equation}
\langle\delta n^2\rangle=\frac{N}{8\pi s^2},\qquad
\langle V^2\rangle=\frac{A^2N}{8\pi q_{TF}^2s^2}=\frac{N}{8\pi D^2s^2}.
\label{eq:main}
\end{equation}
In Gaussian units $e^2/(4\pi\varepsilon_0)$ is replaced by $e^2$, so that $A=2\pi e^2/\kappa$ and $\langle V^2\rangle=\pi Ne^4/(2\kappa^2q_{TF}^2s^2)$.

For $Ns^2\gg1$ and $q_{TF}s\gg1$, linear screening fails when $n$ falls to the order of $\sqrt N/s$. Under the same two conditions the percolation threshold of the occupied region has the form
\begin{equation}
n_p=\beta\,\frac{\sqrt N}{s},
\label{eq:perc}
\end{equation}
where $\beta$ is a pure number that scaling leaves open. The illustration uses the assumed value $\beta=$ 0.11.

Without electrons in the well, $\langle V^2\rangle$ diverges logarithmically at small wave number. A metal gate in the plane $z=d>s$ makes it finite:
\begin{equation}
\langle V^2\rangle_{0}=\frac{A^2N}{2\pi}\ln\frac{d^2}{s(2d-s)} .
\label{eq:gate}
\end{equation}

\subsection*{Premises and conventions}

\begin{enumerate}
\item The dielectric constant is uniform. The gate is present only in the derivation of (\ref{eq:gate}).
\item The donors are all ionised, and their positions are independent and uniformly distributed.
\item The electron layer is thin, has one occupied subband and is at zero temperature. Its density follows the local potential energy (Thomas--Fermi relation):
\begin{equation}
n(\mathbf r)=D\,[\mu-V(\mathbf r)]\ \text{ if } V<\mu,\qquad n(\mathbf r)=0\ \text{ if } V\ge\mu .
\label{eq:tf}
\end{equation}
\item The spatial mean of $V$ is absorbed in $\mu$. Fourier components are $f_{\mathbf q}=\int d^2r\,f(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}$, and $q=|\mathbf q|$.
\end{enumerate}

\subsection*{Proof 1: linear response}

A sheet of charge density $\rho_{\mathbf q}$ at $z_0$ produces an electric potential $\varphi_{\mathbf q}(z)$ that obeys
\begin{equation}
\left(\frac{d^2}{dz^2}-q^2\right)\varphi_{\mathbf q}=-\frac{\rho_{\mathbf q}}{\varepsilon_0\kappa}\,\delta(z-z_0).
\end{equation}
The solution that decays on both sides is $\varphi_{\mathbf q}=\rho_{\mathbf q}e^{-q|z-z_0|}/(2\varepsilon_0\kappa q)$, because its slope jumps by $-\rho_{\mathbf q}/(\varepsilon_0\kappa)$ at $z_0$. The donor fluctuation carries charge $+e\,\delta N_{\mathbf q}$ and the electron fluctuation $-e\,\delta n_{\mathbf q}$. Multiplication of the potential at $z=0$ by $-e$ gives
\begin{equation}
V_{\mathbf q}=\frac{A}{q}\left(\delta n_{\mathbf q}-e^{-qs}\delta N_{\mathbf q}\right).
\label{eq:poisson}
\end{equation}
If $V<\mu$ everywhere, (\ref{eq:tf}) gives $n=D\mu$ for the mean density and $\delta n_{\mathbf q}=-DV_{\mathbf q}$. Insertion in (\ref{eq:poisson}) and solution for $V_{\mathbf q}$ yield
\begin{equation}
V_{\mathbf q}=-\frac{A\,e^{-qs}}{q+q_{TF}}\,\delta N_{\mathbf q},\qquad
\delta n_{\mathbf q}=\frac{q_{TF}\,e^{-qs}}{q+q_{TF}}\,\delta N_{\mathbf q}.
\label{eq:lin}
\end{equation}

\subsection*{Proof 2: the variances}

Place $M$ independent donors in an area $S$, with $N=M/S$. Pairs formed by a donor with itself and pairs of different donors contribute separately:
\begin{equation}
\langle N(\mathbf r)N(\mathbf r')\rangle=N\delta(\mathbf r-\mathbf r')+\frac{M(M-1)}{S^2}.
\end{equation}
The last term equals $N^2-N/S$. Subtraction of $N^2$ and the limit $S\to\infty$ at fixed $N$ give $\langle\delta N(\mathbf r)\delta N(\mathbf r')\rangle=N\delta(\mathbf r-\mathbf r')$. The donor fluctuations thus have the same spectral density $N$ at every $\mathbf q$. A field with components $g(q)\,\delta N_{\mathbf q}$ and real $g$ therefore has the variance
\begin{equation}
N\int\frac{d^2q}{(2\pi)^2}\,g(q)^2=\frac{N}{2\pi}\int_0^\infty q\,g(q)^2\,dq .
\label{eq:var}
\end{equation}
With $g$ from (\ref{eq:lin}), $x=qs$ and $a=q_{TF}s$,
\begin{equation}
\langle\delta n^2\rangle=\frac{N}{8\pi s^2}\,\Phi(a),\qquad
\Phi(a)=4\int_0^\infty\frac{x\,e^{-2x}}{(1+x/a)^2}\,dx .
\label{eq:phi}
\end{equation}
For $t\ge0$ the product $(1-2t)(1+t)^2=1-3t^2-2t^3$ does not exceed 1, hence $1-2t\le(1+t)^{-2}\le1$. With $t=x/a$ and the integrals $4\int_0^\infty xe^{-2x}dx=1$ and $4\int_0^\infty x^2e^{-2x}dx=1$, this becomes
\begin{equation}
1-\frac{2}{a}\le\Phi(a)\le1 .
\label{eq:bound}
\end{equation}
So $\Phi\to1$ for $q_{TF}s\to\infty$, which proves the first part of (\ref{eq:main}). Since $V=-\delta n/D$ and $D=q_{TF}/A$, division by $D^2$ proves the second part. The same factor $\Phi(a)$ multiplies both variances at finite $a$.

\subsection*{Proof 3: failure of linear screening}

For $q_{TF}s\to\infty$, (\ref{eq:lin}) becomes $\delta n_{\mathbf q}=e^{-qs}\delta N_{\mathbf q}$. The inverse transform of $e^{-qs}$ is the density drawn in by one donor at lateral distance $r$:
\begin{equation}
f(r)=\frac{1}{2\pi}\int_0^\infty q\,J_0(qr)\,e^{-qs}\,dq=\frac{s}{2\pi(r^2+s^2)^{3/2}} .
\label{eq:profile}
\end{equation}
By Campbell's theorem for independent donors, the cumulants of $\delta n$ of order $j\ge2$ are $K_j=N\int f^j\,d^2r$. The substitution $r=sx$ shows that $K_j\propto Ns^{2-2j}$, so that
\begin{equation}
\frac{K_j}{K_2^{j/2}}\propto(Ns^2)^{1-j/2}.
\end{equation}
All these ratios with $j\ge3$ vanish for $Ns^2\to\infty$, and $\delta n$ becomes Gaussian. For $j=3$, $\int f^3d^2r=1/(28\pi^2s^4)$, which gives the skewness
\begin{equation}
\frac{K_3}{K_2^{3/2}}=\frac{(8\pi)^{3/2}}{28\pi^2}\,\frac{1}{s\sqrt N}.
\label{eq:skew}
\end{equation}

The linear solution is admissible only if $n+\delta n\ge0$ everywhere. Let $\sigma_n=\sqrt{N/(8\pi)}/s$. In the Gaussian limit the linear solution assigns a negative density to the area fraction
\begin{equation}
P=\frac12\,\mathrm{erfc}\!\left(\frac{n}{\sqrt2\,\sigma_n}\right).
\label{eq:fraction}
\end{equation}
At $n=\sigma_n$ this fraction is 0.159, and at $n=3\sigma_n$ it is 0.0013. Since $\sigma_n$ is a pure number times $\sqrt N/s$, the fraction $P$ ceases to be small when $n$ falls to the order of $\sqrt N/s$. In this sense linear screening fails there.

\subsection*{Proof 4: scaling of the percolation threshold}

Beyond linear response, (\ref{eq:poisson}) still holds, together with the full relation (\ref{eq:tf}). Introduce scaled quantities by
\begin{equation}
\mathbf r=s\mathbf x,\quad \mathbf q=\frac{\mathbf k}{s},\quad n(\mathbf r)=\frac{\sqrt N}{s}\,\nu(\mathbf x),\quad
\delta N=\frac{\sqrt N}{s}\,\xi,\quad V=A\sqrt N\,v,\quad \mu=A\sqrt N\,m .
\end{equation}
For $k\ne0$, (\ref{eq:poisson}) becomes
\begin{equation}
v_{\mathbf k}=\frac{\nu_{\mathbf k}-e^{-k}\xi_{\mathbf k}}{k}.
\label{eq:scaled}
\end{equation}
In occupied regions (\ref{eq:tf}) becomes $\nu=q_{TF}s\,(m-v)$. For $q_{TF}s\to\infty$ at finite $\nu$ this requires $v=m$ there, while $v\ge m$ in empty regions. The scaled donor noise has $\langle\xi(\mathbf x)\xi(\mathbf x')\rangle=\delta(\mathbf x-\mathbf x')$, and its cumulants of order $j\ge3$ carry the factor $(Ns^2)^{1-j/2}$, which vanishes for $Ns^2\to\infty$.

The scaled problem then contains one parameter, the mean value $ns/\sqrt N$ of $\nu$. If the occupied region first connects across a large sample at a definite mean density, this happens at a fixed value $\beta$ of that parameter. This is (\ref{eq:perc}).

\subsection*{Proof 5: the unscreened potential}

With $\delta n=0$, (\ref{eq:poisson}) and (\ref{eq:var}) give
\begin{equation}
\langle V^2\rangle_0=\frac{A^2N}{2\pi}\int_{q_0}^\infty\frac{e^{-2qs}}{q}\,dq
\end{equation}
for a lower cutoff $q_0$. For $q_0s\ll1$, each reduction of $q_0$ by a factor $b$ adds $\ln b$ to the integral, up to terms of order $q_0s$. The variance therefore diverges logarithmically for $q_0\to0$.

A gate at fixed potential in the plane $z=d$ is represented by image charges $-e$ at $z=2d-s$. The potential energy in the well is now
\begin{equation}
V_{\mathbf q}=-\frac{A}{q}\left[e^{-qs}-e^{-q(2d-s)}\right]\delta N_{\mathbf q},
\end{equation}
and the cutoff can be removed. The square of the bracket is $[e^{-2qs}-e^{-2qd}]-[e^{-2qd}-e^{-2q(2d-s)}]$. Frullani's integral $\int_0^\infty(e^{-\alpha q}-e^{-\gamma q})\,dq/q=\ln(\gamma/\alpha)$, for positive $\alpha$ and $\gamma$, applied to each difference gives
\begin{equation}
\int_0^\infty\frac{[e^{-qs}-e^{-q(2d-s)}]^2}{q}\,dq
=\ln\frac ds-\ln\frac{2d-s}{d}=\ln\frac{d^2}{s(2d-s)} ,
\end{equation}
which proves (\ref{eq:gate}). For $d\gg s$ the logarithm tends to $\ln[d/(2s)]$.

\subsection*{Illustration: a Si/SiGe modulation-doped well}

Consider a model silicon well with donor density $N=$ 10¹² cm$^{-2}$, spacer $s=$ 40 nm and electron density $n=$ 2 × 10¹¹ cm$^{-2}$. The silicon value $\kappa=$ 11.7 (300 K, compiled by Ioffe Institute) is assumed for the whole stack at zero temperature. The in-plane mass is assumed to be 0.2 $m_e$, with an assumed valley degeneracy $g_v=$ 2. Including two spin states,
\begin{equation}
D=\frac{g_v m}{\pi\hbar^2},
\end{equation}
where $m$ is the in-plane mass. Equation (\ref{eq:def}) gives $q_{TF}=$ 1.29 nm$^{-1}$ and $q_{TF}s=$ 51.7. The integral in (\ref{eq:phi}) is $\Phi=$ 0.963, and the skewness (\ref{eq:skew}) is 0.114.

The limiting formulas (\ref{eq:main}) give the root-mean-square values
\begin{itemize}
\item density: $\sigma_n=$ 4.99 × 10¹⁰ cm$^{-2}$;
\item potential energy: $\sigma_n/D=$ 0.298 meV, against a Fermi energy $n/D=$ 1.20 meV.
\end{itemize}
The mean density is 4.01 times $\sigma_n$. With the assumed $\beta$, (\ref{eq:perc}) places the percolation threshold at $n_p=$ 2.75 × 10¹⁰ cm$^{-2}$, below the chosen $n$.

If the well is emptied and a gate lies at $d=$ 400 nm, (\ref{eq:gate}) gives a root-mean-square potential energy of 39.8 meV. This is 133 times the screened value of the model without a gate.